# Electric-quadrupole K-edge absorption and its t2g–eg separation in cubic symmetry: a numerical check

```python
"""
K-edge absorption: electric dipole (E1) and electric quadrupole (E2) terms.
Result under test, for unit polarization eps, unit wavevector khat, eps.khat = 0:
  operator   eps.r + (i/2)(eps.r)(k.r)   acting on a 1s core state;
  at an O_h site the E1 strength of each level is independent of eps, and
  sum_f |<f|(eps.r)(khat.r)|1s>|^2 = S_t (1 - 2 Lam) + S_e (2 Lam),
  Lam = sum_i |eps_i|^2 khat_i^2, S_t from t2g levels and S_e from eg levels.
Atomic units inside; oscillator strengths f count both 1s electrons.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, simpson
from scipy.linalg import eigh
from pyscf import gto, dft

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = constants.physical_constants["Bohr radius"][0] * 1e10
ALPHA = constants.fine_structure
rng = np.random.default_rng(7)

# ---------- spherical product quadrature around the absorbing nucleus ----------
x_r, w_r = np.polynomial.legendre.leggauss(100)
radius, w_r = x_r + 1.0, w_r                       # 0 < r < 2 bohr
cos_t, w_t = np.polynomial.legendre.leggauss(16)
n_phi = 32
phi = 2 * np.pi * (np.arange(n_phi) + 0.5) / n_phi
ct, ph = [a.ravel() for a in np.meshgrid(cos_t, phi, indexing="ij")]
st = np.sqrt(1 - ct**2)
normal = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=1)
w_ang = np.repeat(w_t, n_phi) * 2 * np.pi / n_phi
points = (radius[:, None, None] * normal[None]).reshape(-1, 3)
r_pt = np.repeat(radius, len(normal))
n_pt = np.tile(normal, (len(radius), 1))
w_pt = (w_r[:, None] * radius[:, None]**2 * w_ang[None]).ravel()


def d_harmonics(n):
    """Normalized real d functions: xy, yz, zx, x2-y2, 3z2-r2."""
    x, y, z = n.T
    return np.sqrt(15 / (4 * np.pi)) * np.stack(
        [x * y, y * z, z * x, (x**2 - y**2) / 2,
         (3 * z**2 - 1) / (2 * np.sqrt(3))])


def random_light(complex_pol=True):
    k = rng.normal(size=3)
    k /= np.linalg.norm(k)
    e = rng.normal(size=3) + (1j * rng.normal(size=3) if complex_pol else 0)
    e = e - k * (k @ e)
    return e / np.linalg.norm(e), k


harm = d_harmonics(normal)
assert np.allclose((harm * w_ang) @ harm.T, np.eye(5), atol=1e-12)

# ---------- expansion of the quadrupole operator in d harmonics ----------
for _ in range(20):
    e, k = random_light()
    projected = (harm * w_ang) @ ((normal @ e) * (normal @ k))
    q = projected / np.sqrt(4 * np.pi / 15)
    q_formula = [e[0]*k[1] + e[1]*k[0], e[1]*k[2] + e[2]*k[1],
                 e[2]*k[0] + e[0]*k[2], e[0]*k[0] - e[1]*k[1],
                 np.sqrt(3) * e[2] * k[2]]
    lam = np.sum(abs(e)**2 * k**2)
    assert np.allclose(q, q_formula, atol=1e-12)
    assert np.isclose(np.sum(abs(q[:3])**2), 1 - 2 * lam)
    assert np.isclose(np.sum(abs(q[3:])**2), 2 * lam)
    rebuilt = np.sqrt(4 * np.pi / 15) * (q @ harm)
    assert np.allclose(rebuilt, (normal @ e) * (normal @ k), atol=1e-12)

# ---------- full exp(ik.r) eps.p against the multipole operator ----------
Z = 22.0
omega_h = Z**2 / 2 * (1 - 1 / 9)
s_core = 2 * Z**1.5 * np.exp(-Z * r_pt) / np.sqrt(4 * np.pi)
zr = Z * r_pt
psi_3d = (4 / (81 * np.sqrt(30)) * Z**1.5 * zr**2 * np.exp(-zr / 3)
          * d_harmonics(n_pt)[2])
psi_3p = (8 / (27 * np.sqrt(6)) * Z**1.5 * (1 - zr / 6) * zr
          * np.exp(-zr / 3) * np.sqrt(3 / (4 * np.pi)) * n_pt[:, 0])
e_h = np.array([2.0, 1.0, 0.0]) / np.sqrt(5)
k_h = np.array([1.0, -2.0, 2.0]) / 3


def multipole_error(final, kmag, quadrupole):
    momentum_on_core = -1j * (n_pt @ e_h) * (-Z) * s_core
    full = np.sum(w_pt * final * np.exp(1j * kmag * (points @ k_h))
                  * momentum_on_core)
    operator = points @ e_h + 0j
    if quadrupole:
        operator = 0.5j * kmag * (points @ e_h) * (points @ k_h)
    short = 1j * omega_h * np.sum(w_pt * final * operator * s_core)
    return abs(full / short - 1)


k_phys = ALPHA * omega_h
err_e1_small = multipole_error(psi_3p, 0.01 * k_phys, False)
err_e2_small = multipole_error(psi_3d, 0.01 * k_phys, True)
err_e1 = multipole_error(psi_3p, k_phys, False)
err_e2 = multipole_error(psi_3d, k_phys, True)
assert err_e1_small < 1e-5 and err_e2_small < 1e-5
assert err_e2 < 0.02      # next multipole order, relative size (k r)^2 / 14

# ---------- two partial waves fix the core integral at a third energy ----------
r_sphere = 1.5
r_line = np.linspace(1e-3, r_sphere, 3001)


def d_wave(energy):
    """Regular l=2 solution u(r) in V = -(1 + 21 exp(-2r))/r."""
    def rhs(r, y):
        pot = -(1 + 21 * np.exp(-2 * r)) / r
        return [y[1], (6 / r**2 + 2 * (pot - energy)) * y[0]]
    r0 = r_line[0]
    sol = solve_ivp(rhs, (r0, r_sphere), [r0**3, 3 * r0**2],
                    t_eval=r_line, rtol=1e-9, atol=1e-14)
    core = 2 * Z**1.5 * np.exp(-Z * r_line)
    return sol.y[:, -1], simpson(sol.y[0] * r_line**3 * core, x=r_line)


edge_1, int_1 = d_wave(0.0)
edge_2, int_2 = d_wave(0.2)
edge_3, int_3 = d_wave(0.1)
coef = np.linalg.solve(np.column_stack([edge_1, edge_2]), edge_3)
err_waves = abs((coef @ [int_1, int_2]) / int_3 - 1)
assert err_waves < 0.02   # error is second order in the energy spacing

# ---------- octahedral TiF6(2-) ----------
bond_ang = 1.85
b = bond_ang / BOHR_ANG
atoms = [["Ti", (0, 0, 0)]]
for axis in range(3):
    for sign in (1, -1):
        pos = [0.0, 0.0, 0.0]
        pos[axis] = sign * b
        atoms.append(["F", tuple(pos)])
mol = gto.M(atom=atoms, unit="Bohr", basis="def2-svp", charge=-2, verbose=0)
mf = dft.RKS(mol).density_fit()
mf.xc = "pbe"
mf.grids.level = 1
mf.chkfile = None
mf.conv_tol = 1e-9
mf.conv_tol_grad = 1e-6
mf.kernel()
assert mf.converged
n_occ = mol.nelectron // 2

zeta = 21.7
core_radial = 2 * zeta**1.5 * np.exp(-zeta * radius)
core_pt = np.repeat(core_radial, len(normal)) / np.sqrt(4 * np.pi)
ao = mol.eval_gto("GTOval_sph", points)
weighted = ao * (w_pt * core_pt)[:, None]
dip_ao = weighted.T @ points
quad_ao = np.stack([weighted.T @ (points * points[:, [j]])
                    for j in range(3)], axis=2)
ao_shell = ao.reshape(len(radius), len(normal), -1)
d_part = np.einsum("ma,rap->rmp", harm * w_ang, ao_shell, optimize=True)
radial_ao = np.einsum("r,rmp->pm", w_r * radius**4 * core_radial, d_part)


def levels(energies):
    cuts = np.where(np.diff(energies) > 2e-4)[0] + 1
    return np.split(np.arange(len(energies)), cuts)


def e2_strength(quad, e, k):
    return np.sum(abs(np.einsum("fij,i,j->f", quad, e, k))**2)


virt = mf.mo_coeff[:, n_occ:]
e_virt = mf.mo_energy[n_occ:]
dip = virt.T @ dip_ao
quad = np.einsum("pf,pij->fij", virt, quad_ao)
rad = virt.T @ radial_ao
groups = levels(e_virt)
s_t = np.array([np.sum(rad[g, 2]**2) / 15 for g in groups])
s_e = np.array([np.sum(rad[g, 3]**2) / 15 for g in groups])
s_p = np.array([np.sum(dip[g, 0]**2) for g in groups])

# Cubic laws for every virtual level; tolerance covers SCF convergence.
scale_q, scale_p = max(s_t.max(), s_e.max()), s_p.max()
for _ in range(10):
    e, k = random_light()
    lam = np.sum(abs(e)**2 * k**2)
    for i, g in enumerate(groups):
        law = s_t[i] * (1 - 2 * lam) + s_e[i] * 2 * lam
        assert abs(e2_strength(quad[g], e, k) - law) < 1e-4 * scale_q
        assert abs(np.sum(abs(dip[g] @ e)**2) - s_p[i]) < 1e-4 * scale_p

i_t = next(i for i, g in enumerate(groups)
           if len(g) == 3 and s_t[i] > 1e-4 * scale_q)
i_e = next(i for i, g in enumerate(groups)
           if len(g) == 2 and s_e[i] > 1e-4 * scale_q)
g_t, g_e = groups[i_t], groups[i_e]
assert s_e[i_t] < 1e-4 * s_t[i_t] and s_t[i_e] < 1e-4 * s_e[i_e]
assert max(s_p[i_t], s_p[i_e]) < 1e-6 * scale_p
i_p = next(i for i in range(len(groups)) if s_p[i] > 1e-6 * scale_p)

# A weak tetragonal field must make the level-resolved dipole anisotropic.
field = 0.002 * mol.intor("int1e_rr")[8]
e_tet, c_tet = eigh(mf.get_fock() + field, mf.get_ovlp())
dip_tet = c_tet[:, n_occ:].T @ dip_ao
for g in levels(e_tet[n_occ:]):
    strength = np.sum(dip_tet[g]**2, axis=0)
    if strength.sum() > 1e-6 * scale_p:
        break
anisotropy = abs(strength[0] - strength[2]) / (strength[0] + strength[2])
assert anisotropy > 0.5

# ---------- oscillator strengths ----------
e_core = mf.mo_energy[0]
w_t2g = e_virt[g_t].mean() - e_core
w_eg = e_virt[g_e].mean() - e_core
w_t1u = e_virt[groups[i_p]].mean() - e_core


def f_e2(omega, strength_q):
    wave_number = ALPHA * omega
    return 2 * 2 * omega * wave_number**2 / 4 * strength_q


def powder(quad_level):
    qk = np.einsum("fij,aj->fai", quad_level, normal)
    along = np.einsum("fai,ai->fa", qk, normal)
    return np.sum(w_ang * (np.sum(qk**2, axis=2) - along**2)) / (8 * np.pi)


pow_t, pow_e = powder(quad[g_t]), powder(quad[g_e])
assert np.isclose(pow_t / s_t[i_t], 3 / 5, rtol=1e-3)
assert np.isclose(pow_e / s_e[i_e], 2 / 5, rtol=1e-3)
f_dip = 2 * 2 * w_t1u * s_p[i_p]

print("Hydrogenic ion, Z = 22, full operator against multipole form")
print(f"  photon energy 1s-3l: {omega_h:.3f} hartree")
print(f"  wavenumber k: {k_phys:.4f} 1/bohr")
print(f"  relative error E1 (1s-3p): {err_e1:.2e}")
print(f"  relative error E2 (1s-3d): {err_e2:.2e}")
print(f"  same at k/100: E1 {err_e1_small:.1e}, E2 {err_e2_small:.1e}")
print(f"Two-partial-wave error of core integral: {err_waves:.2e}")
print("TiF6(2-), PBE/def2-SVP")
print(f"  Ti-F distance: {bond_ang:.2f} angstrom")
print(f"  Slater exponent of Ti 1s: {zeta:.1f} 1/bohr")
print(f"  1s-t2g orbital energy difference: {w_t2g*HARTREE_EV:.2f} eV")
print(f"  1s-t2g orbital energy difference: {w_t2g:.4f} hartree")
print(f"  eg - t2g splitting: {(w_eg-w_t2g)*HARTREE_EV:.3f} eV")
print(f"  lowest t1u - t2g: {(w_t1u-w_t2g)*HARTREE_EV:.3f} eV")
print(f"  k at t2g line: {ALPHA*w_t2g:.4f} 1/bohr")
print(f"  S_t: {s_t[i_t]:.4e} bohr^4")
print(f"  S_e: {s_e[i_e]:.4e} bohr^4")
print(f"  S_e/S_t: {s_e[i_e]/s_t[i_t]:.4f}")
print("E2 oscillator strengths (dimensionless), direct quadrature")
k001 = np.array([0.0, 0.0, 1.0])
for name, e in (("[100]", np.array([1.0, 0, 0])),
                ("[110]", np.array([1.0, 1, 0]) / np.sqrt(2)),
                ("circular", np.array([1, 1j, 0]) / np.sqrt(2))):
    ft = f_e2(w_t2g, e2_strength(quad[g_t], e, k001))
    fe = f_e2(w_eg, e2_strength(quad[g_e], e, k001))
    assert fe < 1e-4 * ft
    print(f"  k [001], eps {name}: t2g {ft:.4e}, eg {fe:.1e}")
k110 = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
for deg in (0, 30, 45, 60, 90):
    a = np.radians(deg)
    e = np.array([np.cos(a), -np.cos(a), np.sqrt(2) * np.sin(a)]) / np.sqrt(2)
    st_q = e2_strength(quad[g_t], e, k110)
    se_q = e2_strength(quad[g_e], e, k110)
    assert abs(st_q / s_t[i_t] - np.sin(a)**2) < 1e-3
    assert abs(se_q / s_e[i_e] - np.cos(a)**2) < 1e-3
    print(f"  k [110], phi {deg:2d} deg: t2g {f_e2(w_t2g, st_q):.4e}, "
          f"eg {f_e2(w_eg, se_q):.4e}")
print(f"  orientation average: t2g {f_e2(w_t2g, pow_t):.4e}, "
      f"eg {f_e2(w_eg, pow_e):.4e}")
print(f"  average weights: t2g {pow_t/s_t[i_t]:.4f}, "
      f"eg {pow_e/s_e[i_e]:.4f}")
print(f"E1 oscillator strength, lowest t1u level: {f_dip:.4e}")
print(f"  ratio E2(t2g, k [001]) / E1(t1u): "
      f"{f_e2(w_t2g, s_t[i_t])/f_dip:.4e}")
print(f"Dipole anisotropy (x-z)/(x+z), tetragonal field: {anisotropy:.4f}")
print("all assertions hold")
```

Output:

```
Hydrogenic ion, Z = 22, full operator against multipole form
  photon energy 1s-3l: 215.111 hartree
  wavenumber k: 1.5697 1/bohr
  relative error E1 (1s-3p): 2.86e-03
  relative error E2 (1s-3d): 8.54e-03
  same at k/100: E1 2.9e-07, E2 8.6e-07
Two-partial-wave error of core integral: 3.36e-03
TiF6(2-), PBE/def2-SVP
  Ti-F distance: 1.85 angstrom
  Slater exponent of Ti 1s: 21.7 1/bohr
  1s-t2g orbital energy difference: 4835.06 eV
  1s-t2g orbital energy difference: 177.6853 hartree
  eg - t2g splitting: 2.900 eV
  lowest t1u - t2g: 8.613 eV
  k at t2g line: 1.2966 1/bohr
  S_t: 3.5407e-08 bohr^4
  S_e: 4.0382e-08 bohr^4
  S_e/S_t: 1.1405
E2 oscillator strengths (dimensionless), direct quadrature
  k [001], eps [100]: t2g 1.0577e-05, eg 2.5e-35
  k [001], eps [110]: t2g 1.0577e-05, eg 1.4e-35
  k [001], eps circular: t2g 1.0577e-05, eg 4.6e-35
  k [110], phi  0 deg: t2g 3.6307e-35, eg 1.2085e-05
  k [110], phi 30 deg: t2g 2.6443e-06, eg 9.0639e-06
  k [110], phi 45 deg: t2g 5.2886e-06, eg 6.0426e-06
  k [110], phi 60 deg: t2g 7.9329e-06, eg 3.0213e-06
  k [110], phi 90 deg: t2g 1.0577e-05, eg 1.3038e-35
  orientation average: t2g 6.3463e-06, eg 4.8341e-06
  average weights: t2g 0.6000, eg 0.4000
E1 oscillator strength, lowest t1u level: 2.3311e-03
  ratio E2(t2g, k [001]) / E1(t1u): 4.5374e-03
Dipole anisotropy (x-z)/(x+z), tetragonal field: 1.0000
all assertions hold
```
